# Stable spectral time stepping for a strained film with surface diffusion

A compressed InSb film, 4 nm thick and slightly rough, has a fastest growing ripple with a wavelength of 132 nm and a growth rate of 0.0101 s$^{-1}$. The ripple therefore needs about 99 s to grow by a factor $e$. Yet the simplest time-stepping rule, with Fourier derivatives on a grid with 4 nm spacing, fails if its step exceeds 0.00093 s. The physics and the step limit differ by a factor of about $10^5$. The term that sets the limit is the one that smooths the film.

## What has to be evolved

Let $h(x,t)$ be the film height above its buffer, uniform along $y$ and periodic in $x$ with period $L$. The film is coherent, with equal misfit strain $\epsilon$ along $x$ and $y$. Film and buffer are isotropic with the same Young modulus $E$ and Poisson ratio $\nu$, and the buffer is deep. Slopes are small. The flat film carries the stress $\sigma_0=E\epsilon/(1-\nu)$ along both axes, negative in compression; the results contain $\sigma_0^2$.

**Elastic relaxation.** The normal of the wavy surface is proportional to $(-h_x,1)$. Write the stress as $\sigma_0$ plus a small change $s$. Zero traction requires, to first order in $h$,
$$-\sigma_0h_x+s_{xz}=0,\qquad s_{zz}=0\quad\text{at }z=0 .$$
Because the moduli are equal, $s$ is the stress of a uniform half-space $z<0$ loaded by the shear traction $\sigma_0h_x$.

Take $h=A\cos kx$ with $k>0$, and the Airy function $\varphi=Cz\,e^{kz}\cos kx$, with $s_{xx}=\varphi_{zz}$, $s_{zz}=\varphi_{xx}$, $s_{xz}=-\varphi_{xz}$. It is $z$ times a harmonic function, hence biharmonic, and it decays with depth. At $z=0$,
$$s_{zz}=0,\qquad s_{xz}=Ck\sin kx,\qquad s_{xx}=2Ck\cos kx .$$
The load is $\sigma_0h_x=-\sigma_0Ak\sin kx$, so $C=-\sigma_0A$ and $s_{xx}=-2\sigma_0kh$. Crests are relaxed and troughs are more highly stressed.

The strain along $y$ stays at $\epsilon$, so $\sigma_{yy}=E\epsilon+\nu\sigma_{xx}$ at the surface. The energy density there is
$$\frac{\sigma_{xx}^2+\sigma_{yy}^2-2\nu\sigma_{xx}\sigma_{yy}}{2E}
=\frac{(1-\nu^2)\sigma_{xx}^2+E^2\epsilon^2}{2E}.$$
With $E'=E/(1-\nu^2)$, its first-order change is $\sigma_0s_{xx}/E'=-2akh$, where $a=\sigma_0^2/E'$. For a general profile this is $-2a|D|h$, where $|D|$ multiplies Fourier mode $k$ by $|k|$. The flat value is $w_0=\sigma_0\epsilon$.

Adding a thin strip $\delta h$ adds elastic energy equal to this surface density times $\delta h$. The readjustment of the solid below costs nothing at first order, because its displacement already makes the elastic energy stationary. The density is therefore the derivative of the elastic energy with respect to $h$. Integrating along the family $\lambda h$, $0\le\lambda\le1$, gives
$$\int_0^1 d\lambda\int h\,(w_0-2a\lambda|D|h)\,dx=\int (w_0h-a\,h|D|h)\,dx .$$

**Total energy.** The surface energy $\gamma\sqrt{1+h_x^2}$ is $\gamma+\gamma h_x^2/2$ at small slope, and the constant is dropped. A wetting energy $W(h)=w\,e^{-h/d}$ resists exposure of the buffer. Per unit length along $y$,
$$F=\int\left[\tfrac{\gamma}{2}h_x^2-a\,h|D|h+W(h)+w_0h\right]dx,$$
$$\mu=\frac{\delta F}{\delta h}=-\gamma h_{xx}-2a|D|h+W'(h)+w_0 .$$

**Motion.** Let $D_s$ be the adatom diffusivity, $n$ the adatom density and $\Omega$ the volume per In–Sb pair. The number current is $-(D_sn/k_BT)\,\partial_x(\Omega\mu)$. Multiplying by $\Omega$ gives a volume current $-M\mu_x$ with $M=D_sn\Omega^2/k_BT$. With uniform deposition at rate $V$,
$$h_t=M\mu_{xx}+V .$$
Integration over a period gives $d\bar h/dt=V$ for the mean height. Multiplying by $\mu$ and integrating by parts gives
$$\frac{dF}{dt}=-M\int\mu_x^2\,dx+V\int\mu\,dx .$$
Energy must fall when $V=0$. With deposition it may rise, since strained material is being added. A time step should inherit both the mass balance and the fall of energy at $V=0$.

## Which waves should grow

Set $V=0$ and linearise about thickness $H$. A mode grows as $e^{st}$ with
$$s(k)=Mk^2\left[2ak-\gamma k^2-W''(H)\right].$$
Stress favours ripples, capillarity suppresses short ones, and wetting suppresses all of them, most strongly in thin films. The maximum of $2ak-\gamma k^2$ is $a^2/\gamma$, at $k=a/\gamma$. Growth thus requires $W''(H)<a^2/\gamma$. Since $W''=(w/d^2)e^{-H/d}$, the threshold thickness is
$$H_c=d\,\ln\frac{w\gamma}{d^2a^2}.$$
Above it, $ds/dk=0$ at nonzero $k$ reads $2\gamma k^2-3ak+W''=0$. The larger root is the maximum:
$$k_f=\frac{3a+\sqrt{9a^2-8\gamma W''}}{4\gamma}.$$

For the example, rough elastic constants of InSb give $E=41.8$ GPa, $\nu=0.35$ and $E'=47.7$ GPa. A misfit of 0.015 in magnitude gives $|\sigma_0|=0.965$ GPa and $a=0.1219$ eV/nm$^3$. The surface energy, also a rough value, is 0.60 J/m$^2$, or 3.745 eV/nm$^2$. The wetting values are chosen: $w=0.3121$ eV/nm$^2$ and $d=0.50$ nm. Then $w/d^2=1.248$ eV/nm$^4$, while $a^2/\gamma=0.00397$ eV/nm$^4$, so
$$H_c=0.50\,\ln(1.248/0.00397)\approx2.88\ \text{nm}.$$

The chosen transport product $D_sn=2.0\times10^4$ s$^{-1}$, with $\Omega=0.0680$ nm$^3$ and $k_BT=0.0560$ eV at 650 K, gives
$$M=\frac{2.0\times10^4\,(0.0680)^2}{0.0560}\approx1650\ \text{nm}^6/(\text{eV s}).$$
At $H=4$ nm, $W''=0.00042$ eV/nm$^4$ and $k_f=0.0476$ nm$^{-1}$. The bracket in $s$ is $0.01162-0.00850-0.00042=0.00269$ eV/nm$^4$ before rounding of the terms. Multiplication by $Mk_f^2=3.75$ nm$^4$/(eV s) gives the 0.0101 s$^{-1}$ quoted at the start.

## Why the naive step fails

Evaluating all of $\mu$ at the old time multiplies a small mode by
$$1-\tau Mk^2\Lambda,\qquad \Lambda=\gamma k^2-2ak+W'' .$$
A physically decaying mode has $\Lambda>0$. Its factor stays above $-1$ if
$$\tau<\frac{2}{Mk^2\Lambda}.$$
The shortest grid wave has $k=\pi/(4\ \text{nm})=0.785$ nm$^{-1}$. There $\gamma k^2=2.31$ and $2ak=0.19$ eV/nm$^4$, so $\Lambda\approx2.12$ eV/nm$^4$. With $Mk^2\approx1019$ nm$^4$/(eV s) and $\Lambda=2.119$ eV/nm$^4$ before rounding, the limit is $2/(1019\times2.119)\approx9.26\times10^{-4}$ s. In a test, one explicit step at 0.95 times this limit reduced a zigzag on the grid, and one at 1.05 times the limit enlarged it. The value belongs to Fourier derivatives. Three-point differences replace $k^2$ for this wave by $4/(4\ \text{nm})^2$ and raise the limit to about 0.0065 s, still far below the physical time.

At large $k$ the limit varies as $k^{-4}$, so halving the grid spacing shortens the step about sixteenfold. The useless short waves dictate the cost although they should merely disappear.

Making every linear term implicit is not a clean cure. With capillarity and elasticity both at the new time, the denominator is $1+\tau Mk^2(\gamma k^2-2ak)$. It vanishes when $\tau Mk^2(2ak-\gamma k^2)=1$, which for the fastest wave occurs at $\tau\approx86$ s. A growing term treated implicitly can thus turn growth into a singular step. For steps well below about 85 s that scheme works. In the annealing example below it lowers the energy at every step for $\tau$ from 0.05 to 10 s, and its error is about five times smaller than that of the split step described next. What it lacks is a guarantee for steps of any length. Treating capillarity and elasticity differently supplies that guarantee, at some cost in accuracy.

## The repaired step

Let $h^0$ and $h^1$ be the old and new profiles and $g=h^1-h^0$. Use
$$\mu_*=-\gamma h^1_{xx}-2a|D|h^0+W'(h^0)+S\,g+w_0,$$
$$g=\tau M\,\partial_{xx}\mu_*+\tau V .$$
The number $S\ge0$ is a stabiliser for the explicit wetting term. It multiplies a change of order $\tau$, so it does not alter the equation reached as $\tau\to0$.

In Fourier space $\partial_{xx}$ becomes $-k^2$. For $k\ne0$,
$$\hat h^1-\hat h^0=-\tau Mk^2\left[(\gamma k^2+S)\hat h^1-(2a|k|+S)\hat h^0+\widehat{W'}\right].$$
Collecting $\hat h^1$ gives
$$\hat h^1=\frac{\hat h^0-\tau Mk^2\left[\widehat{W'}-(2a|k|+S)\hat h^0\right]}{1+\tau Mk^2(\gamma k^2+S)} .$$
The denominator is positive for every $\tau>0$. No linear system has to be solved: $W'$ is evaluated at the grid points and transformed, and each mode is divided by its own number.

At $k=0$ the update is $\bar h^1=\bar h^0+\tau V$. Without deposition the mean height, and hence the mass, is unchanged in exact arithmetic; rounding is the remaining source of drift.

## Why energy falls

Set $V=0$ and write $\langle u,v\rangle=\int uv\,dx$. Substituting $h^0=h^1-g$ into the capillary energy gives
$$\tfrac{\gamma}{2}\left(\langle h^1_x,h^1_x\rangle-\langle h^0_x,h^0_x\rangle\right)=\gamma\langle h^1_x,g_x\rangle-\tfrac{\gamma}{2}\langle g_x,g_x\rangle .$$
For elasticity substitute $h^1=h^0+g$. Since $|D|$ is symmetric,
$$-a\left(\langle h^1,|D|h^1\rangle-\langle h^0,|D|h^0\rangle\right)=-2a\langle |D|h^0,g\rangle-a\langle g,|D|g\rangle .$$
Both remainders are negative or zero. The capillary energy is convex and was expanded about the new profile; the elastic term is concave and was expanded about the old one. This is the reason for their different time levels.

For wetting, Taylor's theorem gives at each $x$
$$W(h^1)-W(h^0)=W'(h^0)g+\tfrac12W''(\xi)g^2,$$
with $\xi$ between the two heights. The $w_0$ term contributes nothing because $g$ has zero mean. Adding the pieces and recognising $\mu_*$,
$$\begin{aligned}F^1-F^0={}&\langle\mu_*,g\rangle-\tfrac{\gamma}{2}\langle g_x,g_x\rangle-a\langle g,|D|g\rangle\\&+\int\left[\tfrac12W''(\xi)-S\right]g^2dx .\end{aligned}$$
The update says $-\partial_{xx}\mu_*=-g/(\tau M)$. Inverting $-\partial_{xx}$ on functions of zero mean gives
$$\langle\mu_*,g\rangle=-\frac{1}{\tau M}\left\langle g,(-\partial_{xx})^{-1}g\right\rangle\le0 .$$
Therefore, if $S\ge\frac12W''$ everywhere between the two profiles,
$$F^1-F^0\le-\frac{1}{\tau M}\left\langle g,(-\partial_{xx})^{-1}g\right\rangle .$$
The same algebra holds for grid sums: the Fourier multipliers are symmetric there too, and the wetting expansion is made point by point.

The stabiliser is needed for long steps. Take a 1 nm film with a ripple of amplitude 0.01 nm and wavelength 1024 nm, and a step of 1000 s. Here $\tau Mk^2=62.2$ nm$^4$/eV, $W''=0.169$ eV/nm$^4$ and $2ak=0.0015$ eV/nm$^4$. With $S=0$ the multiplier is $(1-62.2\times0.1675)/1.009\approx-9.3$, and the test showed a rise in energy. With $S=W''(0)/2=0.624$ eV/nm$^4$, which suffices for all nonnegative heights, the same step lowered it.

## The price of stability

A decaying energy does not make a long step accurate. For a small mode define
$$P=Mk^2(2ak+S-W''),\qquad Q=Mk^2(\gamma k^2+S),$$
so that $P-Q=s$. The step multiplies the mode by $(1+\tau P)/(1+\tau Q)$. Expanding the logarithms,
$$\frac1\tau\ln\frac{1+\tau P}{1+\tau Q}=P-Q-\frac{\tau}{2}(P^2-Q^2)+\dots=s\left[1-\frac{\tau}{2}(P+Q)+\dots\right].$$
The method is first order, and it makes growth too slow when $P+Q>0$.

This governs the choice of $S$. Consider the fastest wave at 4 nm with $\tau=0.05$ s. If $S=W''(H)$, then $P+Q\approx0.077$ s$^{-1}$ and the rate is low by about 0.2 %. The safe constant 0.624 eV/nm$^4$ gives $P+Q\approx4.76$ s$^{-1}$. The leading term then predicts an error of 12 %, and the full multiplier gives about 11 %. The run below therefore uses $S=W''(\min h^0)$, renewed at every step. Because $W''$ decreases with height, this satisfies the energy condition if the lowest point falls by no more than $d\ln2=0.35$ nm in one step.

In the opposite limit, $\tau\to\infty$, the multiplier tends to $(2ak+S-W'')/(\gamma k^2+S)$. With the safe constant this is about 1.004 for the fastest wave, however long the step, whereas the true linear growth is $e^{s\tau}$. A test with 200 steps of $10^4$ s lowered the energy each time, but such steps do not follow the physical clock.

Measured growth rates were extrapolated from steps of 0.01 and 0.005 s at 4 nm thickness. At wavelengths of 256 and 128 nm they were 0.00329 and 0.01005 s$^{-1}$, equal to the formula in all printed digits. At 64 nm the rate was $-0.2003$ s$^{-1}$, within about $10^{-5}$ of the formula in relative terms. The threshold was tested too: the 193 nm wave grew 0.05 nm above $H_c$, while waves of 386, 193 and 129 nm decayed 0.05 nm below it.

For finite ripples, a separate stiff integration with real-space matrices supplied the reference. After 100 s the largest height errors were 0.0047, 0.0023 and 0.0012 nm for steps of 0.1, 0.05 and 0.025 s. They halve with the step, as first order requires.

## Deposition followed by annealing

The example has period 1024 nm, 256 points and $\tau=0.05$ s. It starts at 3 nm with 24 waves of equal amplitude and random phase, together 0.05 nm rms. Deposition at 0.01 nm/s for 100 s raises the mean to 4 nm, as the mass balance requires.

The rms roughness ends lower than it began, 0.0462 against 0.0500 nm, although the mean thickness is above $H_c$ throughout. It drops to 0.033 nm in the first 22 s or so, as the short waves die, and then rises again. Linear theory accounts for this. With $H=3\ \text{nm}+Vt$, integration of $s$ gives the logarithm of a mode's growth:
$$Mk^2\left[(2ak-\gamma k^2)t-\frac{d}{V}\left(W''(3\ \text{nm})-W''(4\ \text{nm})\right)\right].$$
At $t=100$ s the wetting part is $50\times(0.00309-0.00042)\approx0.134$ eV s/nm$^4$. The 128 nm mode grows 1.9 times, while the 64 nm mode is multiplied by about $e^{-21.5}$. Summing the squares of all 24 modes predicts 0.0461 nm. Over the 100 s as a whole, the early loss of short waves outweighs the later growth of long ones.

The energy rises by 91.78 eV/nm during deposition. The added misfit energy is $0.0903\times1\times1024\approx92.5$ eV/nm; the fall in wetting energy removes about 0.7, and smoothing a little more. Integrating the two terms of $dF/dt$ gives the same 91.78 eV/nm.

Deposition then stops for 400 s. The energy falls at every step, by 1.63 eV/nm in total, and each change obeys the derived bound to within $10^{-9}$ eV/nm allowed for rounding. The largest drift of the mean height is $6\times10^{-15}$ nm. At the end the heights range from 1.97 to 6.68 nm, the rms roughness is 1.17 nm and the steepest slope is 0.12. Seven ridges stand above the mean, a mean spacing of 146 nm, near the fastest wavelength of 132 nm. These figures belong to one draw of the phases. Over ten draws there are seven or eight ridges (146 or 128 nm), and the rms roughness lies between 1.10 and 1.25 nm.

Halving the step changes the final rms roughness by 0.3 %, so for this first-order method the remaining error is about 0.6 %, and the highest point tends to 6.69 nm as $\tau\to0$; doubling the grid at fixed step changes it by less than 0.001 %. Time stepping, not spatial resolution, dominates these two numerical errors.

Energy decay does not by itself guarantee a bounded film. Without wetting, a wave longer than $\pi\gamma/a=96.5$ nm has negative quadratic energy, and its amplitude can grow without limit while $F$ falls. Slope and lowest height must therefore be watched separately.

## How far the numbers reach for InSb

InSb layers are grown on AlInSb buffers, and the assumed misfit corresponds to an Al fraction near 0.29. The temperature and the deposition rate are choices made for the example. The wetting law and adatom transport are not measured properties of this system. At $V=0$, changing $M$ rescales time without changing the sequence of shapes.

The largest sized error is elastic isotropy. Cubic elasticity multiplies $a$ by 0.79 for waves along [100] and by 0.69 along [110]. With wetting neglected, $k_f=3a/(2\gamma)$ and the maximum rate is $27Ma^4/(16\gamma^3)$. At fixed $M$ and $\gamma$, growth is then slower by factors of about 2.5 and 4.5, and wavelengths are longer by 26 % and 46 %. With the wetting term kept at 4 nm, the slowing is stronger, by factors of about 2.8 and 5.4. The stiffer buffer alone would multiply $a$ by about 0.90 for very long waves, whose relaxation lies mainly in the buffer. For the fastest ripple at 4 nm, much of the relaxation lies in the film, and the factor is nearer 0.95.

Finite slope changes the elastic term less than cubic elasticity does. For a single cosine with the final steepest slope, the full elastic term is 0.87 times the linear one at the crest and 1.11 times at the trough. On the computed final profile the ratios are 0.84 at the highest crest and 1.03 at the lowest trough. The estimated curvature correction is 2 %. Surface stress, if equal in size to $\gamma$, loads the fastest ripple with about 3 % of the misfit traction, and thermal strain is 0.8 % of the misfit.

Two limits concern the crystal itself. At the steepest slope, atomic steps are 2.7 nm apart, so a smooth surface energy is a coarse description, and faceting could change the shapes by an amount not estimated here. An isotropic estimate puts the force balance for misfit dislocations in a flat film near 5.8 nm, but reasonable choices of core cutoff and shear modulus can move it from about 3 nm to more than 10 nm. Coherence of the film is therefore an assumption. Alloy exchange with the buffer and relief along $y$ are also absent. The computed ridges are a solution of this model, not a forecast for a particular wafer; the numerical output gives the inputs and results in full.

## Numbers as computed

```
C11, C12, C44 (rough): 67, 36, 30 GPa
Young modulus 41.83 GPa, Poisson ratio 0.3495
plane-strain modulus E': 47.66 GPa
misfit magnitude 0.015, stress size 0.9647 GPa
surface energy: 0.60 J/m^2 = 3.7449 eV/nm^2
elastic coefficient a: 0.12189 eV/nm^3
misfit energy density w0: 0.09032 eV/nm^3
wetting w: 0.05 J/m^2 = 0.3121 eV/nm^2
wetting range d: 0.50 nm
temperature 650 K, kT 0.05601 eV
volume per In-Sb pair: 0.06802 nm^3
adatom diffusivity x density: 2.0e+04 1/s
mobility M: 1652.2 nm^6/(eV s)
half-space response / (2/E'): 0.999962
linear elastic error, slope 0.02, 0.01: 0.02029, 0.01007
threshold a^2/gamma: 0.003967 eV/nm^4
threshold thickness: 2.876 nm
wavelength at threshold: 193.0 nm
neutral wavelength without wetting: 96.5 nm
W'' at 4.0 nm: 0.000419 eV/nm^4
fastest wavelength at 4.0 nm: 131.9 nm
fastest growth rate: 0.010106 1/s
rate at 256 nm: run 0.0032928, formula 0.0032928 1/s
rate at 128 nm: run 0.0100473, formula 0.0100473 1/s
rate at 64 nm: run -0.2003490, formula -0.2003513 1/s
stiff-solver test errors, steps 0.1, 0.05, 0.025 s: 4.65e-03, 2.33e-03, 1.17e-03 nm
observed order in time: 0.998
period 1024 nm, 256 points, step 0.050 s
explicit capillarity step limit: 9.261e-04 s
deposition: 0.010 nm/s for 100 s
mean height before, after: 3.000, 4.000000 nm
rms roughness before, after: 0.0500, 0.0462 nm
energy change in deposition: 91.7807 eV/nm
same from power budget: 91.7786 eV/nm
anneal time without flux: 400 s
largest mean-height drift: 6.2e-15 nm
energy change in anneal: -1.62772 eV/nm
final lowest, highest point: 1.971, 6.675 nm
final rms roughness: 1.1665 nm
final steepest slope: 0.1210
ridges above mean height: 7
rms change, half step: 0.306 %
rms change, double grid: 0.00036 %
full/linear elastic term, crest: 0.870
full/linear elastic term, trough: 1.108
curvature correction 1.5 slope^2: 2.20 %
cubic/isotropic a, wave along [100]: 0.793
cubic/isotropic a, wave along [110]: 0.686
Al fraction of buffer: 0.286
a with buffer stiffness / a: 0.895
surface stress k*gamma/sigma0: 2.96 %
thermal strain / misfit: 0.80 %
step spacing at steepest slope: 2.68 nm
dislocation critical thickness: 5.82 nm
```
